\section*{Variational polaron energy of an interacting electron gas from its structure factor}

\section{What symmetry and dimensions fix}

Consider $N$ electrons coupled linearly to phonons through their density. Changing the phase of the phonon operator, $a_{\mathbf q}\to e^{i\theta_{\mathbf q}}a_{\mathbf q}$, changes only the phase of the coupling $V_{\mathbf q}$, so the energy depends on $|V_{\mathbf q}|$. Suppose each oscillator is displaced by an amount linear in the electron density, with amplitudes of equal modulus at $\mathbf q$ and $-\mathbf q$. The cost is then quadratic in the displacement amplitude, as shown below, and the gain is proportional to amplitude times coupling, so the minimum is proportional to $|V_{\mathbf q}|^2$. The energies available are $\hbar\omega_{\mathbf q}$ and the recoil energy
\begin{equation}
R_q=\frac{\hbar^2q^2}{2m}.
\end{equation}
If the electrons enter through the dimensionless structure factor $S$ alone, the shift per electron must be
\begin{equation}
\Delta=-\sum_{\mathbf q}\frac{|V_{\mathbf q}|^2}{\hbar\omega_{\mathbf q}}\,
G\!\left(S(\mathbf q),\frac{R_q}{\hbar\omega_{\mathbf q}}\right).
\end{equation}
For infinitely heavy electrons the density is static, and completing the square in $a_{\mathbf q}$ gives $G=S$. The derivation must find $G$ at finite mass and show that no three-body or dynamical correlation enters.

\section{Hamiltonian and trial state}

Let
\begin{align}
H&=H_{\rm el}+\sum_{\mathbf q}\hbar\omega_{\mathbf q}a^\dagger_{\mathbf q}a_{\mathbf q}
+\sum_{\mathbf q}\left(V_{\mathbf q}a_{\mathbf q}\rho_{\mathbf q}+{\rm h.c.}\right),\\
H_{\rm el}&=\sum_j\frac{\mathbf p_j^2}{2m}+\sum_{i<j}v(\mathbf r_i-\mathbf r_j),\qquad
\rho_{\mathbf q}=\sum_j e^{i\mathbf q\cdot\mathbf r_j}.
\end{align}
The term $\mathbf q=0$ is omitted, $\omega_{\mathbf q}$ and $|V_{\mathbf q}|$ are even in $\mathbf q$, and energies exclude the phonon zero-point energy. For a normalised electron state $\psi$,
\begin{equation}
E_{\rm el}=\langle\psi|H_{\rm el}|\psi\rangle,\qquad
NS(\mathbf q)=\langle\psi|\rho_{\mathbf q}\rho_{-\mathbf q}|\psi\rangle .
\end{equation}
The $\rho$'s commute, so $S(\mathbf q)=S(-\mathbf q)$.

For one electron at zero total momentum, the Lee--Low--Pines transformations can be written
\begin{equation}
S_1=e^{-i\sum_{\mathbf q}\mathbf q\cdot\mathbf r\,a^\dagger_{\mathbf q}a_{\mathbf q}},\qquad
S_2=e^{\sum_{\mathbf q}(f_{\mathbf q}a_{\mathbf q}-f^*_{\mathbf q}a^\dagger_{\mathbf q})}.
\end{equation}
Since $S_1a_{\mathbf q}S_1^{-1}=a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$ and $S_1|0\rangle=|0\rangle$, the state $S_1S_2|0\rangle$ equals $(S_1S_2S_1^{-1})|0\rangle$, in which each $a_{\mathbf q}$ carries the factor $e^{i\mathbf q\cdot\mathbf r}$. Many electrons have no single coordinate $\mathbf r$ for $S_1$, but in the combined form the factor generalises to $\rho_{\mathbf q}$:
\begin{equation}
|\Psi\rangle=U|\psi\rangle|0\rangle,\quad U=e^{A},\quad
A=\sum_{\mathbf q}\left(f_{\mathbf q}a_{\mathbf q}\rho_{\mathbf q}-f^*_{\mathbf q}a^\dagger_{\mathbf q}\rho_{-\mathbf q}\right).
\end{equation}
The $f_{\mathbf q}$ are numbers with $|f_{\mathbf q}|=|f_{-\mathbf q}|$. $U$ is unitary and symmetric in the electrons, so it preserves antisymmetry and spin.

\section{Transformation of the operators}

I use $U^{-1}OU=O+[O,A]+\tfrac12[[O,A],A]+\dots$. From $[a_{\mathbf q},a^\dagger_{\mathbf q}]=1$,
\begin{equation}
[a_{\mathbf q},A]=-f^*_{\mathbf q}\rho_{-\mathbf q},\qquad
U^{-1}a_{\mathbf q}U=a_{\mathbf q}-f^*_{\mathbf q}\rho_{-\mathbf q}.
\end{equation}
The series stops because $\rho_{-\mathbf q}$ commutes with $A$. Positions, and hence $v$, are unchanged. For the momentum, $[\mathbf p_j,A]=-i\hbar\nabla_jA$ gives
\begin{equation}
[\mathbf p_j,A]=\hbar\mathbf B_j,\qquad
\mathbf B_j=\sum_{\mathbf q}\mathbf q\left(f_{\mathbf q}a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r_j}+{\rm h.c.}\right).
\end{equation}
The plus sign before h.c. arises because the gradient of $e^{-i\mathbf q\cdot\mathbf r_j}$ reverses the minus sign in $A$. The next commutator gives
\begin{align}
\tfrac12[\hbar\mathbf B_j,A]
&=-\frac{\hbar}{2}\sum_{\mathbf q}\mathbf q|f_{\mathbf q}|^2
\left(e^{i\mathbf q\cdot\mathbf r_j}\rho_{-\mathbf q}+{\rm h.c.}\right)\nonumber\\
&=-\hbar\mathbf C_j,\qquad
\mathbf C_j=\sum_{\mathbf q}\mathbf q|f_{\mathbf q}|^2\sum_l\cos\mathbf q\cdot(\mathbf r_j-\mathbf r_l).
\end{align}
$\mathbf C_j$ depends on positions alone, so later commutators vanish. Its summand is odd in $\mathbf q$ when $|f_{\mathbf q}|$ is even; then $\mathbf C_j=0$ and $U^{-1}\mathbf p_jU=\mathbf p_j+\hbar\mathbf B_j$.

\section{Energy and its minimum}

The transformed kinetic energy of electron $j$ is
\begin{equation}
\frac{\mathbf p_j^2}{2m}+\frac{\hbar}{2m}(\mathbf p_j\cdot\mathbf B_j+\mathbf B_j\cdot\mathbf p_j)+\frac{\hbar^2}{2m}\mathbf B_j^2 .
\end{equation}
The middle term is linear in phonon operators and vanishes in the phonon vacuum, even if $\psi$ carries a current. In the last term $\langle0|a_{\mathbf q}a^\dagger_{\mathbf q'}|0\rangle=\delta_{\mathbf q\mathbf q'}$ selects equal wave vectors, and the two exponentials of the same electron cancel:
\begin{equation}
\frac{\hbar^2}{2m}\langle0|\mathbf B_j^2|0\rangle=\sum_{\mathbf q}R_q|f_{\mathbf q}|^2 .
\end{equation}
This cancellation keeps higher electron correlations out of the recoil energy. The phonon and coupling terms give
\begin{align}
\hbar\omega_{\mathbf q}\langle(a^\dagger_{\mathbf q}-f_{\mathbf q}\rho_{\mathbf q})(a_{\mathbf q}-f^*_{\mathbf q}\rho_{-\mathbf q})\rangle
&=N\hbar\omega_{\mathbf q}S|f_{\mathbf q}|^2,\\
\langle V_{\mathbf q}(a_{\mathbf q}-f^*_{\mathbf q}\rho_{-\mathbf q})\rho_{\mathbf q}+{\rm h.c.}\rangle
&=-2NS\,{\rm Re}(V_{\mathbf q}f^*_{\mathbf q}).
\end{align}
With $D_{\mathbf q}=\hbar\omega_{\mathbf q}S(\mathbf q)+R_q>0$, adding the terms and completing the square gives
\begin{align}
\frac{E}{N}&=\frac{E_{\rm el}}{N}+\sum_{\mathbf q}\left[D_{\mathbf q}|f_{\mathbf q}|^2-2S\,{\rm Re}(V_{\mathbf q}f^*_{\mathbf q})\right]\label{functional}\\
&=\frac{E_{\rm el}}{N}+\sum_{\mathbf q}\left[D_{\mathbf q}\left|f_{\mathbf q}-\frac{V_{\mathbf q}S}{D_{\mathbf q}}\right|^2-\frac{|V_{\mathbf q}|^2S^2}{D_{\mathbf q}}\right].
\end{align}
The minimum is at $f_{\mathbf q}=V_{\mathbf q}S/D_{\mathbf q}$, whose modulus is even as required:
\begin{equation}
\boxed{\frac{E}{N}=\frac{E_{\rm el}}{N}-\sum_{\mathbf q}
\frac{|V_{\mathbf q}|^2S(\mathbf q)^2}{\hbar\omega_{\mathbf q}S(\mathbf q)+\hbar^2q^2/2m}}
\label{result}
\end{equation}
Thus $G(S,r)=S^2/(S+r)$. The phonon number per electron is $\sum_{\mathbf q}|f_{\mathbf q}|^2S(\mathbf q)$.

Equation (\ref{result}) is an upper bound to the ground-state energy when $E_{\rm el}$ and $S$ belong to the same $N$-electron state. Separately approximated inputs give an estimate. The exact energy is not claimed to depend on $S$ alone. Nor need the best $\psi$ be the ground state of $H_{\rm el}$: at fixed $f$, the functional is the expectation value of $H_{\rm el}$ plus $\sum_{\mathbf q}[\hbar\omega_{\mathbf q}|f_{\mathbf q}|^2-2{\rm Re}(V_{\mathbf q}f^*_{\mathbf q})]\rho_{\mathbf q}\rho_{-\mathbf q}$ and a constant, so $\psi$ can be improved in turn.

If $|f_{\mathbf q}|$ is uneven and $\psi$ is real, the terms linear in $\mathbf C_j$ average to zero and (\ref{functional}) gains the non-negative energy $\sum_j\hbar^2\langle\mathbf C_j^2\rangle/2mN$. The even choice is then optimal. For a current-carrying $\psi$ the linear term can survive, and uneven amplitudes may lower the energy.

\section{Relation to second-order perturbation theory}

Let $\psi$ be the ground state of $H_{\rm el}$, with excited states $n$ at energies $\varepsilon_n$ above it. Second-order theory gives
\begin{equation}
\Delta_2=-\frac1N\sum_{\mathbf q}|V_{\mathbf q}|^2\sum_n
\frac{|\langle n|\rho_{-\mathbf q}|\psi\rangle|^2}{\hbar\omega_{\mathbf q}+\varepsilon_n}.
\end{equation}
The weights sum to $NS$. Their mean energy follows from
\begin{equation}
[\rho_{\mathbf q},[H_{\rm el},\rho_{-\mathbf q}]]
=\sum_j\frac{(\mathbf p_j-\hbar\mathbf q)^2+(\mathbf p_j+\hbar\mathbf q)^2-2\mathbf p_j^2}{2m}=2NR_q .
\end{equation}
Its expectation value is the sum of $\varepsilon_n$ times the weights of $\rho_{\mathbf q}$ and $\rho_{-\mathbf q}$. These are equal for an inversion-symmetric state, so the mean excitation energy is $\bar\varepsilon=R_q/S$. The function $1/(\hbar\omega+\varepsilon)$ is convex, hence
\begin{equation}
\Delta_2\le-\sum_{\mathbf q}\frac{|V_{\mathbf q}|^2S}{\hbar\omega_{\mathbf q}+R_q/S}=\Delta .
\end{equation}
The variational result replaces the density spectrum by one mode at its mean energy. At second order, the energy it misses comes from the spread of that spectrum.

\section{Numerical comparison on a ring}

Take $\hbar=m=1$, two particles on a ring of length $2\pi$, interaction $0.5\cos(\theta_1-\theta_2)$, and phonons with $q=\pm1$, $\omega=1$. The basis has $|k|\le6$ per particle and up to seven phonons per mode. For $|V|=0.3$ and $|f|=0.2$, explicit exponentiation of $A$ agreed with (\ref{functional}) within $1.3\times10^{-9}$, both for the interacting ground state and for a random complex antisymmetric state.

The ground state has $E_{\rm el}=-0.11379$ and $S=0.5820$. Hence $f/V=0.5820/1.0820=0.5379$, which is also the minimum located from explicit energies, and
\begin{equation}
E=-0.11379-2\cdot2\cdot0.3^2\,\frac{0.5820^2}{1.0820}=-0.2265 .
\end{equation}
Diagonalization in the same basis gives $-0.2602$, so the ansatz with $\psi$ fixed as the ground state of $H_{\rm el}$ recovers 77\% of the shift. At $V=0.02$ it recovers 99.1\%, and second-order theory 99.9\%. The larger loss at $V=0.3$ therefore lies mainly beyond second order. Most of it comes from keeping $\psi$ fixed: optimising $\psi$ and $f$ in turn within the same ansatz gives $S=0.81$ and $E=-0.2570$, about 98\% of the shift. With $f_{+1}=0.3$ and $f_{-1}=0$, the additional total energy is 0.005671, both directly and from $\mathbf C_j$.

\section{Fr\"ohlich coupling}

For one longitudinal optical mode in volume $\Omega$,
\begin{equation}
|V_{\mathbf q}|^2=\frac{\hbar\omega}{2}\frac{e^2}{\epsilon_{\rm vac}\Omega q^2}
\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}\right).
\end{equation}
Define $q_p=\sqrt{2m\omega/\hbar}$ and
\begin{equation}
\alpha=\frac{e^2q_p}{8\pi\epsilon_{\rm vac}\hbar\omega}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}\right),
\quad\text{so that}\quad
\Omega q^2|V_{\mathbf q}|^2=\frac{4\pi\alpha(\hbar\omega)^2}{q_p}.
\end{equation}
Replacing $\sum_{\mathbf q}$ by $(\Omega/2\pi^2)\int q^2dq$, with $y=q/q_p$ and $R_q=\hbar\omega y^2$, gives for an isotropic gas
\begin{equation}
\Delta=-\frac{2\alpha\hbar\omega}{\pi}\int_0^\infty\frac{S^2\,dy}{S+y^2},\qquad
N_{\rm ph}=\frac{2\alpha}{\pi}\int_0^\infty\frac{S^3\,dy}{(S+y^2)^2}.
\label{radial}
\end{equation}
For $S=1$ the integrals are $\pi/2$ and $\pi/4$, which gives $\Delta=-\alpha\hbar\omega$ and $N_{\rm ph}=\alpha/2$. If $S=1$ beyond $y=Y$, the tail of the first integral is $\arctan(1/Y)$.

The interaction in $H_{\rm el}$ must be screened by $\varepsilon_\infty$; using $\varepsilon_0$ would count the lattice response twice. $S$ is the total-density structure factor, not a spin-resolved one.

\subsection{Slater determinant}

For an unpolarised determinant of plane waves, exchange removes from $S=1$ the fractional overlap of two Fermi spheres displaced by $q$. With $x=q/k_F<2$, two spherical caps give
\begin{equation}
1-S=\frac{3}{4\pi}\,2\pi\int_{x/2}^{1}(1-z^2)\,dz=1-\frac{3x}{4}+\frac{x^3}{16}.
\end{equation}
Thus $S=3x/4-x^3/16$ for $x<2$ and $S=1$ beyond. At low density, $k_F\ll q_p$, the one-electron result returns. At high density, $k_F\gg q_p$, $S$ may be dropped beside $y^2$ in (\ref{radial}):
\begin{equation}
\Delta\to-\frac{2\alpha\hbar\omega}{\pi}\frac{q_p}{k_F}
\left[\int_0^2\left(\frac34-\frac{x^2}{16}\right)^2dx+\int_2^\infty\frac{dx}{x^2}\right]
=-\frac{2.8}{\pi}\,\alpha\hbar\omega\frac{q_p}{k_F}.
\end{equation}
The bracket is $0.9+0.5$. In this model the shift per electron then falls as $n^{-1/3}$.

\subsection{Random-phase approximation}

With $\delta_k=\hbar^2(q^2+2kq)/2m$ and $v_q=e^2/(\epsilon_{\rm vac}\varepsilon_\infty q^2)$, integrating over momenta perpendicular to $\mathbf q$ leaves
\begin{align}
\chi_0(q,iu)&=-\frac1{4\pi^2}\int_{-k_F}^{k_F}(k_F^2-k^2)\frac{2\delta_k}{\delta_k^2+\hbar^2u^2}\,dk,\\
\chi&=\frac{\chi_0}{1-v_q\chi_0},\qquad
S=-\frac{\hbar}{\pi n}\int_0^\infty\chi(q,iu)\,du .
\end{align}
The last relation holds because each excitation contributes $2\varepsilon/(\varepsilon^2+\hbar^2u^2)$, whose integral over $\hbar u$ is $\pi$. At small $q$, $\chi_0\to-nq^2/mu^2$ gives $S\to\hbar q^2/2m\omega_{\rm pl}$, where $\omega_{\rm pl}^2=ne^2/(\epsilon_{\rm vac}\varepsilon_\infty m)$. The mean excitation energy $R_q/S$ is then the plasmon energy.

\section{Example: degenerate n-type GaAs}

As model inputs roughly representative of GaAs, choose $m=0.067m_e$, $\varepsilon_0=12.9$, $\varepsilon_\infty=10.9$ and $\hbar\omega=36$ meV. The third figure of the dielectric constants only defines the calculation: a change of 0.1 changes the factor $1/\varepsilon_\infty-1/\varepsilon_0$ by about 4\% for $\varepsilon_0$ and about 6\% for $\varepsilon_\infty$. At $n=10^{18}$ cm$^{-3}$ these inputs give $\alpha=0.0716$, $k_F=0.309$ nm$^{-1}$, $E_F=54.4$ meV and $\hbar\omega_{\rm pl}=43.5$ meV.

At $q=k_F$ the RPA value is $S=0.595$, and $y^2=54.4/36=1.51$. The first integrand in (\ref{radial}) is $0.595^2/(0.595+1.51)=0.168$, against $1/2.51=0.398$ for one electron. Integration gives
\begin{center}
\begin{tabular}{lcc}
Structure factor & $\Delta$ (meV) & $N_{\rm ph}$\\
One electron & $-2.58$ & 0.0358\\
Determinant & $-1.33$ & 0.0074\\
RPA & $-1.14$ & 0.0044
\end{tabular}
\end{center}
Exchange alone roughly halves the shift; Coulomb correlation reduces it to 44\% of the one-electron value. The integrals run to $q=\infty$. Cutting them at a zone-boundary wave vector of about 11 nm$^{-1}$ removes about 0.04 meV from the magnitude of each shift, 3\% of the RPA value, so the last digit belongs to the continuum model only.

The determinant gives the total $32.66-9.76-1.33\approx21.6$ meV per electron (kinetic, exchange, polaron), a strict bound for the model. With the RPA correlation energy and RPA shift the total is $32.66-9.76-1.34-1.14\approx20.4$ meV, an estimate without the bound property. The RPA overbinds the electron gas: fits to Monte Carlo energies of the uniform gas give a correlation energy of about $-1.0$ meV at this density, which would raise the total by about 0.3 meV.

The RPA shift is $-1.67$ meV at $10^{17}$ cm$^{-3}$ and $-0.89$ meV at $3\times10^{18}$ cm$^{-3}$. These are energies per electron. The change of chemical potential is $d(n\Delta)/dn$; between $10^{18}$ and $3\times10^{18}$ cm$^{-3}$ it averages $[3(-0.887)-(-1.138)]/2=-0.76$ meV.

\subsection{Neglected dynamics}

The identity
\begin{equation}
\frac1{\hbar\omega+\varepsilon}=\frac1\pi\int_0^\infty\frac{\omega}{\omega^2+u^2}\,
\frac{2\varepsilon}{\varepsilon^2+\hbar^2u^2}\,du
\end{equation}
turns $\Delta_2$ into an integral over $\chi(q,iu)$. At $10^{18}$ cm$^{-3}$ it gives $-1.25$ meV, so the single-mode replacement misses 9\% of the second-order shift. This fraction rises from 3\% at $10^{17}$ to 12\% at $3\times10^{18}$ cm$^{-3}$.

Repeated plasmon--phonon coupling is included, within the RPA, by adding the phonon-mediated attraction $-P$, where $P=2\omega\Omega|V_{\mathbf q}|^2/[\hbar(\omega^2+u^2)]$. If $P$ is scaled by $\lambda$, the response becomes $\chi/(1+\lambda P\chi)$. Integrating the energy derivative over $\lambda$ replaces $P\chi$ in the second-order integral by $\ln(1+P\chi)$. The shift becomes $-1.26$ meV, a further change below 1\%.

\subsection{Comparison with real material}

The parameters are ordinary for doped GaAs, whose lowest conduction valley is nearly isotropic, but real samples depart from the model. Three departures are considered here.
\begin{itemize}
\item \emph{Temperature.} With the phonons held in their vacuum, the ideal-gas structure factor changes the determinant shift from $-1.33$ to $-1.42$ meV at 77 K and $-1.84$ meV at 300 K. These figures are for the ideal gas; the thermal change of the RPA shift is not calculated. At 300 K the phonon occupation is 0.33, so the vacuum ansatz is unsuitable there; at 77 K it is 0.004.
\item \emph{Nonparabolicity.} For $\hbar^2k^2/2m=\epsilon(1+\epsilon/E_g)$ the mass $\hbar^2k/(d\epsilon/dk)$ is $m(1+2\epsilon/E_g)$. With $E_g\approx1.5$ eV it is $0.072m_e$ at $E_F$. Using this mass throughout, at fixed density and dielectric constants, changes the RPA shift to $-1.20$ meV, about 6\%. This accounts only for the mass at $E_F$. About half of the shift comes from $q>2k_F$, where the recoil energy exceeds $4E_F$ and the mass is larger still, so 6\% is not a bound on the effect of nonparabolicity. For one electron, using this dispersion itself raises the magnitude of the contribution from $q$ between $2k_F$ and 2.8 nm$^{-1}$ from 0.49 to 0.68 meV, or to 0.53 meV with a two-band estimate of the band-overlap factor. The enlargement grows when the sum is carried towards the zone boundary, where this form of the band is no longer reliable.
\item \emph{Donor disorder.} A rough mobility of 3000 cm$^2$/Vs corresponds to a momentum-relaxation time $\tau$ with $\hbar/\tau=5.8$ meV, about a tenth of $E_F$ but five times the polaron shift. Its effect on $S$ is not calculated. The donor radius of 10.2 nm is comparable with the donor spacing, which supports treating the carriers as a gas.
\end{itemize}
A shift near 1 meV is thus a low-temperature model estimate, with dynamical and cutoff corrections of at most about 10\% each, a thermal correction estimated only for the ideal gas (about 7\% at 77 K), a nonparabolicity correction that is not well determined and can exceed 10\%, a sensitivity to the chosen dielectric constants, and unquantified effects of disorder and of the error in the RPA structure factor. The remaining values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Ring: E_el, S(1) [hbar=m=1]: -0.113785, 0.582001
Ring: largest |direct - functional|: 1.3e-09
Ring: optimum f/V direct, formula: 0.537893, 0.537893
Ring: variational, exact energy: -0.226484, -0.260158
Ring: uneven-|f| term direct, formula: 0.005671, 0.005671
Ring: f-sum (expected N q^2/2 = 1): 1.000000
Ring, V=0.02: exact, 2nd order, variational shift: -5.0547e-04, -5.0498e-04, -5.0089e-04
GaAs rough inputs: m/m_e 0.067, eps0 12.9, eps_inf 10.9
GaAs rough inputs: phonon 36 meV, gap 1500 meV, mobility 3000 cm2/Vs
Density: 1.0e+18 cm^-3
Froehlich alpha: 0.0716
kF: 0.3094 nm^-1;  EF: 54.42 meV
Plasmon energy (eps_inf): 43.45 meV
r_s (eps_inf): 0.721
q = 0.1547 nm^-1 (0.5 kF): S determinant 0.3672, S RPA 0.2341
q = 0.3094 nm^-1 (1.0 kF): S determinant 0.6875, S RPA 0.5946
q = 0.4641 nm^-1 (1.5 kF): S determinant 0.9141, S RPA 0.8627
q = 0.6187 nm^-1 (2.0 kF): S determinant 1.0000, S RPA 0.9780
Kinetic, exchange, RPA correlation per electron: 32.655, -9.757, -1.341 meV
Polaron shift, one electron: -2.5767 meV
Polaron shift, determinant S: -1.3339 meV
Polaron shift, RPA S: -1.1378 meV
RPA shift / one-electron shift: 0.4416
Phonons per electron: one 0.03579, determinant 0.00741, RPA 0.00441
Total per electron, determinant (strict bound): 21.564 meV
Total per electron, RPA estimate: 20.419 meV
Neglected: RPA second-order shift -1.2520 meV, ring sum -1.2592 meV
77 K: kT/EF 0.122, phonon occupation 0.0044, ideal-S shift -1.4210 meV
300 K: kT/EF 0.475, phonon occupation 0.3306, ideal-S shift -1.8404 meV
Nonparabolic mass at EF: 0.0719 m_e, RPA shift then -1.2005 meV
Donor disorder: hbar/tau 5.76 meV, donor radius 10.19 nm, n^(1/3)a 1.019
n 1e+17 cm^-3: det -1.8977, RPA -1.6747, 2nd order -1.7320, ring -1.7411 meV
n 3e+17 cm^-3: det -1.6475, RPA -1.4270, 2nd order -1.5137, ring -1.5224 meV
n 1e+18 cm^-3: det -1.3339, RPA -1.1378, 2nd order -1.2520, ring -1.2592 meV
n 3e+18 cm^-3: det -1.0465, RPA -0.8866, 2nd order -1.0124, ring -1.0179 meV
\end{verbatim}
